\section{Spherical aberration and diffraction: the optimum probe}

An electron objective with third-order spherical aberration coefficient $C_s$ focuses electrons of wavelength $\lambda$ on a target. Let the path error inside the aperture be allowed a total range of a quarter wave, $\lambda/4$, from its lowest to its highest value. The largest aperture half-angle that meets this tolerance at any focus setting, and the underfocus at which it does so, are
\begin{equation}
a=\left(\frac{4\lambda}{C_s}\right)^{1/4},\qquad \Delta_0=\sqrt{C_s\lambda}. \label{res}
\end{equation}
The diffraction radius at this aperture is
\begin{equation}
r_0=0.61\,\frac{\lambda}{a}=0.43\;C_s^{1/4}\lambda^{3/4}. \label{rad}
\end{equation}

For an immersion objective with a beam voltage of 50 kV at the target and $C_s=3$ mm, these formulas give the following values.

\begin{center}
\begin{tabular}{lll}
Quantity & Symbol & Value\\ \hline
wavelength & $\lambda$ & 5.36 pm\\
underfocus & $\Delta_0$ & 127 nm\\
aperture half-angle & $a$ & 9.19 mrad\\
diffraction radius & $r_0$ & 0.355 nm
\end{tabular}
\end{center}

\section{Conventions}

\paragraph{Wavelength.} An electron of charge magnitude $e$ and rest mass $m$, accelerated from rest through the voltage $V$, has the wavelength
\begin{equation}
\lambda=\frac{h}{\sqrt{2meV\left(1+eV/2mc^2\right)}} .
\end{equation}
The angles, $C_s$ and $\lambda$ all refer to the target side of the lens.

\paragraph{Focus.} The angle $\theta$ is measured from the axis, $\alpha$ is the half-angle of a general aperture, and $a$ is its optimum value. Angles are small. The underfocus $\Delta$ is positive when the paraxial focus lies behind the target, as seen along the beam. Image rotation in the magnetic field is taken out, so that a ray stays in a meridional plane. Rays are taken as straight between a reference sphere and the target, and $C_s$ carries the action of the immersion field.

\paragraph{Path error.} The reference sphere is centred on the axial target point $P$. The path error $W(\theta)$ is the distance by which the real wavefront is ahead of this sphere, with $W(0)=0$. For third-order aberration and underfocus,
\begin{equation}
W(\theta)=\frac{C_s\theta^4}{4}-\frac{\Delta\,\theta^2}{2}. \label{W}
\end{equation}
The tolerance is $\max W-\min W\le\lambda/4$ over $0\le\theta\le\alpha$.

\paragraph{Diffraction radius.} This is the radius of the first dark ring that a uniformly filled aperture of half-angle $\alpha$ gives with $W=0$. With $k=2\pi/\lambda$, the amplitude at distance $r$ from the axis is proportional to
\begin{equation}
\int_0^\alpha J_0(kr\theta)\,\theta\,d\theta=\frac{\alpha J_1(kr\alpha)}{kr}. \label{airy}
\end{equation}
Its first zero is at $kr\alpha=j_{1,1}$, where $j_{1,1}=3.832$ is the first positive zero of $J_1$. The radius is therefore $(j_{1,1}/2\pi)\lambda/\alpha=0.61\,\lambda/\alpha$.

\section{First derivation: ray displacements and a focus-free bound}

This route starts from rays. It finds a combination of path errors that no change of focus can alter.

\paragraph{From rays to path errors.} Spherical aberration makes a ray of angle $\theta$ cross the axis a distance $C_s\theta^2$ in front of the paraxial focus. That focus lies $\Delta$ behind the target, so the crossing lies $C_s\theta^2-\Delta$ in front of the target. At the target the ray has passed the axis by
\begin{equation}
\varepsilon(\theta)=\theta\,(C_s\theta^2-\Delta)=C_s\theta^3-\Delta\,\theta. \label{eps}
\end{equation}
A negative value means that the ray has not yet reached the axis.

Let the reference sphere have radius $R$, large against $\Delta$ and $C_s\theta^2$. Arc length on it is $R\theta$, so a varying path error tilts the wavefront by $dW/(R\,d\theta)$ relative to the sphere. The ray is normal to the wavefront and turns by the same angle. Over the distance $R$ this turn displaces it at the target by
\begin{equation}
\varepsilon(\theta)=R\,\frac{1}{R}\frac{dW}{d\theta}=\frac{dW}{d\theta}.
\end{equation}
The difference in path error between two zones is thus the integral of the ray displacement between their angles. Integration of (\ref{eps}) from zero also reproduces (\ref{W}).

\paragraph{The bound.} Divide the aperture at $\theta=\alpha/\sqrt2$, which splits its solid angle into two equal parts. The changes of path error across the inner and the outer part are
\begin{equation}
D_1=\int_0^{\alpha/\sqrt2}\varepsilon\,d\theta=\frac{C_s\alpha^4}{16}-\frac{\Delta\alpha^2}{4},
\end{equation}
\begin{equation}
D_2=\int_{\alpha/\sqrt2}^{\alpha}\varepsilon\,d\theta=\frac{3C_s\alpha^4}{16}-\frac{\Delta\alpha^2}{4}.
\end{equation}
The underfocus enters both in the same way and cancels in the difference:
\begin{equation}
D_2-D_1=\frac{C_s\alpha^4}{8}. \label{inv}
\end{equation}
Each of $D_1$ and $D_2$ is a difference between two values of $W$ inside the aperture. The tolerance therefore requires $|D_1|\le\lambda/4$ and $|D_2|\le\lambda/4$, from which $D_2-D_1\le\lambda/2$. With (\ref{inv}),
\begin{equation}
\alpha^4\le\frac{4\lambda}{C_s}. \label{bound}
\end{equation}
This holds at every focus setting.

\paragraph{Reaching the bound.} Equality in (\ref{bound}) requires $D_2=\lambda/4$ and $D_1=-\lambda/4$. At $\alpha=a$ the first term of $D_1$ equals $\lambda/4$, so
\begin{equation}
\frac{\lambda}{4}-\frac{\Delta a^2}{4}=-\frac{\lambda}{4}
\quad\Longrightarrow\quad
\Delta=\frac{2\lambda}{a^2}=\sqrt{C_s\lambda}.
\end{equation}
It remains to check the zones between the three angles used. At this underfocus, $\varepsilon$ is negative for $0<\theta<a/\sqrt2$ and positive for $a/\sqrt2<\theta\le a$, because $\Delta_0/C_s=a^2/2$. The path error falls steadily from 0 to $-\lambda/4$ and then rises steadily to 0 at the edge. Its range is $\lambda/4$, the tolerance is met, and the bound is attained. This proves (\ref{res}). Insertion of $a$ into the diffraction radius gives
\begin{equation}
r_0=\frac{j_{1,1}}{2\pi}\,\frac{\lambda}{\sqrt2\,(\lambda/C_s)^{1/4}}
=\frac{j_{1,1}}{2\sqrt2\,\pi}\,C_s^{1/4}\lambda^{3/4},
\end{equation}
which is (\ref{rad}).

\section{Second derivation: interference on the axis}

This route adds the waves that reach $P$. The focus follows from the greatest axial intensity, and the aperture follows from the demand that no two zones interfere destructively there.

\paragraph{The axial intensity.} Let the aperture be filled uniformly and coherently. A ring of angles has a solid angle proportional to $\theta\,d\theta$, so equal steps of $u=\theta^2$ carry equal weight. Relative to an aberration-free wave through the same aperture, the axial intensity is
\begin{equation}
S=\left|\frac{1}{\alpha^2}\int_0^{\alpha^2}e^{ikW}\,du\right|^2 .
\end{equation}
A reversed sign of $W$ would conjugate the integral and leave $S$ unchanged. Completing the square in (\ref{W}) gives
\begin{equation}
kW=\frac{\pi}{2}\,t^2-\frac{\pi\Delta^2}{2\lambda C_s},\qquad
t=\sqrt{\frac{C_s}{\lambda}}\left(u-\frac{\Delta}{C_s}\right). \label{t}
\end{equation}
The constant phase drops out of $S$. The aperture becomes the interval from $c-\tau$ to $c+\tau$ on the $t$ axis, with
\begin{equation}
\tau=\frac{\alpha^2}{2}\sqrt{\frac{C_s}{\lambda}},\qquad
c=\frac{C_s\alpha^2/2-\Delta}{\sqrt{C_s\lambda}}. \label{ct}
\end{equation}
Here $\tau$ measures the aperture and $c$ the focus. Written as a sum over pairs of zones,
\begin{equation}
S=\frac{1}{4\tau^2}\int_{c-\tau}^{c+\tau}\!\int_{c-\tau}^{c+\tau}
\cos\!\left[\frac{\pi}{2}(t^2-t'^2)\right]dt\,dt'. \label{pairs}
\end{equation}

\paragraph{The best focus.} Put $p=t-t'$ and $q=t+t'-2c$. Then $t^2-t'^2=p(2c+q)$ and $dt\,dt'=dp\,dq/2$, and the domain is $|p|\le2\tau$, $|q|\le2\tau-|p|$. For fixed $p>0$ the part of the cosine odd in $q$ integrates to zero, which leaves
\begin{equation}
\int_{-(2\tau-p)}^{2\tau-p}\cos\!\left[\frac{\pi p}{2}(2c+q)\right]dq
=\frac{4}{\pi p}\sin\!\left[\frac{\pi p(2\tau-p)}{2}\right]\cos(\pi pc).
\end{equation}
Negative $p$ contributes the same amount as positive $p$. Hence
\begin{equation}
S=\frac{1}{\pi\tau^2}\int_0^{2\tau}\frac{1}{p}\,
\sin\!\left[\frac{\pi p(2\tau-p)}{2}\right]\cos(\pi pc)\,dp. \label{focus}
\end{equation}
The product $p(2\tau-p)$ lies between 0 and $\tau^2$. For $\tau\le\sqrt2$ the argument of the sine therefore lies between 0 and $\pi$, and the factor before $\cos(\pi pc)$ is positive except at isolated points. Since $\cos(\pi pc)\le1$, with equality throughout the interval when $c=0$ and for no other $c$, the axial intensity has its one greatest value at $c=0$. By (\ref{ct}) the best focus is
\begin{equation}
\Delta=\frac{C_s\alpha^2}{2}\qquad(\tau\le\sqrt2). \label{best}
\end{equation}

\paragraph{The largest aperture.} In (\ref{pairs}) a pair of zones adds to the axial intensity while its cosine is positive and subtracts from it when the cosine is negative. At $c=0$, $t^2$ runs from 0 to $\tau^2$, and the phase differences of the pairs fill the range from 0 to $\pi\tau^2/2$ in magnitude. No pair subtracts if $\tau\le1$. If $\tau>1$, there are pairs with phase differences just above $\pi/2$, and these subtract. The limit is $\tau=1$, where the largest phase difference is $\pi/2$ and the largest path difference is $\lambda/4$.

A different focus admits no larger aperture. The change $t\to-t$ turns $c$ into $-c$, so it suffices to take $c\ge0$. The largest phase difference within the aperture is then
\begin{equation}
\Phi=\frac{\pi}{2}(c+\tau)^2\quad(c\le\tau),\qquad
\Phi=2\pi c\tau\quad(c>\tau). \label{Phi}
\end{equation}
In the first case the interval contains $t=0$, and in the second it does not. Both expressions are at least $\pi\tau^2/2$, so $\tau>1$ gives $\Phi>\pi/2$. Phase differences vary continuously from 0 to $\Phi$, and some pair then subtracts.

With $\tau=1$ in (\ref{ct}), $\alpha^2=2\sqrt{\lambda/C_s}$, which is the half-angle $a$ of (\ref{res}). Equation (\ref{best}) gives $\Delta=\sqrt{C_s\lambda}$. The same wave sum taken off the axis with $W=0$ is (\ref{airy}), and its first zero at $\alpha=a$ is $r_0$.

\section{Consequences}

\paragraph{Axial intensity at the optimum.} For $c=0$ and $\tau=1$, the relative axial intensity is
\begin{equation}
S_0=\left|\int_0^1e^{i\pi t^2/2}\,dt\right|^2=0.800. \label{S0}
\end{equation}
This number contains neither $C_s$ nor $\lambda$.

\paragraph{Scaling.} At fixed wavelength, a 16 times smaller $C_s$ halves $r_0$, doubles $a$ and reduces $\Delta_0$ to a quarter.

\paragraph{Height tolerance of the target.} At $\alpha=a$ the tolerance is met at one focus setting. A smaller aperture opens a focus window. The path range that belongs to (\ref{Phi}) is $(\lambda/4)(|c|+\tau)^2$ for $|c|\le\tau$ and $\lambda|c|\tau$ for $|c|>\tau$. For $1/2\le\tau\le1$ the second expression exceeds $\lambda/4$, and the first stays within it when $|c|\le1-\tau$. Since $\tau=\alpha^2/a^2$, the window is
\begin{equation}
\left|\Delta-\frac{C_s\alpha^2}{2}\right|\le\left(1-\frac{\alpha^2}{a^2}\right)\sqrt{C_s\lambda},
\qquad \frac12\le\frac{\alpha^2}{a^2}\le1 .
\end{equation}
For the objective above with the aperture set to $\alpha=0.8\,a$, the target height may vary by $\pm45.6$ nm about the best focus. The diffraction radius is then 0.444 nm.

\paragraph{Fixed beam current.} Let the aperture be varied while the total current is held constant and the focus follows (\ref{best}). The intensity per unit solid angle varies as $1/\alpha^2$. The axial current density varies as this quantity times the squared solid angle times $S$, and so as $\alpha^2S$, or
\begin{equation}
g(\tau)=\tau S=\frac{1}{\tau}\left|\int_0^\tau e^{i\pi t^2/2}\,dt\right|^2 .
\end{equation}
On $0<\tau\le\sqrt2$ the numerical maximum lies at $\tau=1.02$, which corresponds to $\alpha=1.01\,a$. The quarter-wave aperture gives 99.9 percent of the axial current density reached there.

\paragraph{Range and two-sided tolerance.} The factor 4 in $a$ belongs to a total range of $\lambda/4$. If $W$ may lie between $-\lambda/4$ and $+\lambda/4$ about its axial value, the total range is $\lambda/2$. At the underfocus $\sqrt{C_s\lambda}$ the edge then satisfies
\begin{equation}
\frac{C_s\alpha^4}{4}-\frac{\sqrt{C_s\lambda}\,\alpha^2}{2}=\frac{\lambda}{4}
\quad\Longrightarrow\quad
\alpha^2=(1+\sqrt2)\sqrt{\frac{\lambda}{C_s}},
\end{equation}
and the half-angle is 1.10 times $a$.

\section{What each route assumes}

\paragraph{Both routes.} The lens is rotationally symmetric, angles are small, and the path error consists of the third-order aberration term and the focus term in (\ref{W}). The beam has one wavelength and comes from an axial point source. Energy spread, source size and the mutual repulsion of the electrons are outside these premises. The diffraction radius is defined by the aberration-free pattern of a uniformly filled aperture. It is a measure of scale and is not the position of a dark ring in the aberrated probe.

\paragraph{First route.} Rays are normal to the wavefront and obey the displacement law (\ref{eps}). The quarter-wave range is imposed as a tolerance. The derivation of $a$ and $\Delta_0$ does not use the distribution of intensity over the aperture, since the bound compares path errors and not amplitudes. The focus it selects is the one at which the largest aperture meets the tolerance.

\paragraph{Second route.} The path error (\ref{W}) is taken as the phase of a scalar wave, and the aperture is filled uniformly and coherently. The focus is selected by the greatest axial intensity, with the proof covering $\tau\le\sqrt2$. The quarter wave is not imposed as a number: it follows from the demand that no pair of zones reduces the axial intensity. Uniform filling enters through the equal weight of equal steps in $\theta^2$, on which (\ref{focus}) and the value (\ref{S0}) depend.